# Grand-canonical occupation of an amphoteric interface dangling bond

## Two spin states without repulsion

Consider one orbital of energy $E_1$ in contact with an electron reservoir at temperature $T$ and Fermi level $\mu$. Suppose first that its two electrons do not interact. Each spin state is then filled independently, with probability $p=1/[1+e^{(E_1-\mu)/kT}]$. The orbital is empty, singly occupied or doubly occupied with probabilities

$$(1-p)^2,\qquad 2p(1-p),\qquad p^2. \tag{1}$$

The factor 2 appears because a single electron may have either spin. At $\mu=E_1$ the probabilities are $1/4$, $1/2$, $1/4$.

A silicon atom at an oxide interface with one unsaturated bond has such an orbital. Empty, it carries charge $+e$ ($D^+$); with one electron it is neutral ($D^0$); with two it carries $-e$ ($D^-$). It can thus act as a donor or as an acceptor, which is the meaning of amphoteric. Its electrons do interact: the second costs an energy $U$ more than the first. The spin states are then no longer independent, and (1) must be replaced.

## Weights from the reservoir

Let the defect be in a microstate $i$ with $N_i$ electrons and energy $\epsilon_i$. All joint microstates of defect and reservoir are equally probable, so the probability of $i$ is proportional to the number of reservoir states left available, $\exp[S_R(E_t-\epsilon_i,N_t-N_i)/k]$. Here $S_R$ is the reservoir entropy, and $E_t$ and $N_t$ are the total energy and electron number. With $\partial S_R/\partial E=1/T$ and $\partial S_R/\partial N=-\mu/T$, the expansion to first order is

$$S_R(E_t-\epsilon_i,N_t-N_i)\simeq S_R(E_t,N_t)-\frac{\epsilon_i-\mu N_i}{T}. \tag{2}$$

The first term is common to all microstates and cancels on normalization. The weight is therefore $e^{-(\epsilon_i-\mu N_i)/kT}$. The dropped second-order terms contain derivatives of $\mu$ and $T$ with respect to the reservoir's content, which fall as the inverse of its size.

The orbital has four electronic states: empty, spin up, spin down, and doubly occupied. Their energies are $0$, $E_1$, $E_1$ and $2E_1+U$. With $x=e^{(\mu-E_1)/kT}$ the sum of the weights is

$$Z=1+2x+x^2e^{-U/kT}. \tag{3}$$

This assumes no magnetic field, exchange with the reservoir too weak to broaden the levels, and no other low-lying electronic states of the defect. Defects influence one another through the mean electrostatic potential alone, which is contained in the position of $\mu$ relative to the silicon band edges at the interface.

## What $U$ contains

The atoms around the bond relax when its charge changes. Take one vibration of quantum $\hbar\omega$, with lowering operator $b$, coupled linearly to the electron number $n=n_\uparrow+n_\downarrow$:

$$H=\varepsilon n+U_{\rm b}n_\uparrow n_\downarrow+\hbar\omega\,b^\dagger b+g\,n(b+b^\dagger). \tag{4}$$

Completing the square in the last two terms gives

$$\hbar\omega\left(b^\dagger+\frac{gn}{\hbar\omega}\right)\left(b+\frac{gn}{\hbar\omega}\right)-\lambda n^2,\qquad \lambda=\frac{g^2}{\hbar\omega}.$$

Since $n_\sigma^2=n_\sigma$, we have $n^2=n+2n_\uparrow n_\downarrow$. Collecting terms,

$$E_1=\varepsilon-\lambda,\qquad U=U_{\rm b}-2\lambda. \tag{5}$$

The displaced oscillator has the same spectrum for every $n$, so its partition function is a common factor and cancels. If the frequencies change with charge state, the energies in (3) become vibrational free energies. The spin factor 2 stays outside them and must not be counted again.

Equation (5) shows that $U$ is a property of the relaxed defect. Repulsion makes $U_{\rm b}$ positive, but strong relaxation can make $U$ negative. We take $U>0$ and note where this matters.

## The three occupations

Formula (3) becomes symmetric when $\mu$ is measured from the midpoint of the two transition levels, $E(+/0)=E_1$ and $E(0/-)=E_1+U$. Define

$$y=\frac{\mu-E_1-U/2}{kT},\qquad a=e^{U/2kT}. \tag{6}$$

Then $x=ae^{y}$ and $x^2e^{-U/kT}=e^{2y}$, so that

$$Z=1+2ae^y+e^{2y}=2e^y(\cosh y+a).$$

Dividing the three terms of $Z$ by $Z$ gives

$$f_+=\frac{e^{-y}}{2(\cosh y+a)},\quad f_0=\frac{a}{\cosh y+a},\quad f_-=\frac{e^{y}}{2(\cosh y+a)}. \tag{7}$$

The mean charge in units of $e$ is

$$q=f_+-f_-=-\frac{\sinh y}{\cosh y+a}. \tag{8}$$

It vanishes at the midpoint and is odd about it. For $U=0$, $a=1$ and (7) reduces to (1).

The ratios of neighbouring occupations follow directly from (3):

$$\frac{f_0}{f_+}=2e^{(\mu-E_1)/kT},\qquad \frac{f_-}{f_0}=\tfrac12e^{(\mu-E_1-U)/kT}. \tag{9}$$

Hence $D^+$ and $D^0$ are equally probable at $\mu=E_1-kT\ln2$, and $D^0$ and $D^-$ at $\mu=E_1+U+kT\ln2$. The spin entropy $k\ln2$ of the neutral state widens its range by $kT\ln2$ on each side. When $U\gg kT$, one charge state is negligible near each transition, and (9) gives the donor law $f_0=1/[1+\tfrac12e^{(E_1-\mu)/kT}]$ near the lower level and the acceptor law $f_-=1/[1+2e^{(E_1+U-\mu)/kT}]$ near the upper one.

Since $\cosh y\ge1$, the largest neutral share is $a/(1+a)$, reached at $y=0$. It exceeds one half if and only if $a>1$, that is, $U>0$. In the opposite limit of large negative $U$, $a\to0$ and $q\to-\tanh y$: the neutral state disappears and electrons enter in pairs.

## Two equivalent independent levels

The polynomial (3) can be written as $(1+r_Ax)(1+r_Bx)$ if $r_A+r_B=2$ and $r_Ar_B=e^{-U/kT}$. The solutions are

$$r_{A,B}=1\pm s,\qquad s=\sqrt{1-e^{-U/kT}}. \tag{10}$$

For $U>0$ both are real and positive. Each factor then has the form $1+e^{(\mu-\varepsilon_j)/kT}$, the partition function of a single nondegenerate level at $\varepsilon_j=E_1-kT\ln r_j$. Because $(1-s)(1+s)=e^{-U/kT}$, we have $\ln(1-s)=-U/kT-\ln(1+s)$, and

$$\varepsilon_A=E_1-kT\ln(1+s),\qquad \varepsilon_B=E_1+U+kT\ln(1+s). \tag{11}$$

Let $p_A$ and $p_B$ be the ordinary Fermi functions of these levels. Matching powers of $x$ in the factored $Z$ gives

$$f_+=(1-p_A)(1-p_B),\qquad f_-=p_Ap_B, \tag{12}$$

and $f_0$ is the remainder. Within this model the number statistics of the interacting bond are thus exactly those of two independent levels. The levels depend on temperature and are not the energies of spin up and spin down.

For $U<0$ the $r_j$ are complex and the construction fails. The next section shows that no other independent pair could replace it.

## Charge response and its peaks

Since $f_++f_0+f_-=1$, the mean electron number is $\langle N\rangle=f_0+2f_-=1-q$. Differentiating (8) and using $\cosh^2y-\sinh^2y=1$,

$$G\equiv kT\frac{d\langle N\rangle}{d\mu}=\frac{\cosh y(\cosh y+a)-\sinh^2y}{(\cosh y+a)^2}=\frac{1+a\cosh y}{(\cosh y+a)^2}. \tag{13}$$

This is also the variance of $N$: the deviation $N-1$ has mean $-q$ and mean square $f_++f_-=\cosh y/(\cosh y+a)$, and subtracting $q^2$ gives the same expression. The integral of $d\langle N\rangle/d\mu$ over all $\mu$ is 2, because the bond goes from empty to doubly occupied.

At the midpoint $G=1/(1+a)$. For $U<0$ this exceeds $1/2$, whereas two independent levels have variance $p_A(1-p_A)+p_B(1-p_B)\le1/2$. This excludes any independent pair for negative $U$.

To find the maxima, put $c=\cosh y$:

$$\frac{dG}{dc}=\frac{a(c+a)-2(1+ac)}{(c+a)^3}=\frac{a^2-2-ac}{(c+a)^3}. \tag{14}$$

The numerator vanishes at $c=a-2/a$. A solution away from the midpoint needs $c>1$, or $(a-2)(a+1)>0$, which means $a>2$. Thus there are two peaks if and only if

$$U>2kT\ln2. \tag{15}$$

For smaller $U$, $G$ falls as $c$ grows from 1, and the midpoint is the single maximum. Positive $U$ alone therefore does not guarantee two peaks. When (15) holds, inserting $1+ac=a^2-1$ and $c+a=2(a^2-1)/a$ in (13) gives the peak height

$$G_{\max}=\frac{a^2}{4(a^2-1)}. \tag{16}$$

For $a\gg1$ this tends to $1/4$, the maximum variance of one two-state level. The position tends to $|y|=\ln(2a)=U/2kT+\ln2$, which is the equal-probability point found from (9).

## From one bond to a gate stack

Let $N_{\rm db}$ be the number of active bonds per area. Their charge $eN_{\rm db}q$ lies at the silicon interface. With the silicon surface potential held fixed, the gate must carry the opposite additional charge, so the gate voltage shifts by

$$\Delta V_G=-\frac{eN_{\rm db}q}{C_{\rm ox}}, \tag{17}$$

where $C_{\rm ox}$ is the insulator capacitance per area. The effective density of interface states is $D=N_{\rm db}G/kT$. With $D$ per eV, the equilibrium defect capacitance is $eD$ in F/cm², with $e$ in coulombs. Hydrogen passivation ties up bonds and lowers $N_{\rm db}$; in this model the remaining bonds keep the occupations (7).

## A silicon dangling bond under hafnia

Take silicon with a thin SiO₂ interlayer and HfO₂ above it. The following values are rough typical ones. Energies are measured from the valence edge at the interface, and the gap is 1.12 eV. The bond has $E_1=0.30$ eV and $U=0.55$ eV, with $N_{\rm db}=10^{12}$ cm⁻². At 300 K, $kT=0.02585$ eV and $a=e^{0.275/0.02585}=4.17\times10^4$. Equations (7) and (8) give:

| $\mu$ (eV) | $f_+$ | $f_0$ | $f_-$ | $q$ |
|---|---|---|---|---|
| 0.150 | 0.994 | 0.006 | $5\times10^{-15}$ | $+0.994$ |
| 0.300 | 0.333 | 0.667 | $2\times10^{-10}$ | $+0.333$ |
| 0.575 | $1.2\times10^{-5}$ | 0.99998 | $1.2\times10^{-5}$ | 0 |
| 0.850 | $2\times10^{-10}$ | 0.667 | 0.333 | $-0.333$ |
| 1.000 | $5\times10^{-15}$ | 0.006 | 0.994 | $-0.994$ |

At $\mu=E_1$ the neutral state is twice as probable as $D^+$, as (9) requires. The equivalent levels (11) lie at 0.282 and 0.868 eV, each displaced by $kT\ln2=0.018$ eV. The peaks coincide with them at this precision, since $U$ is far above the threshold $2kT\ln2=0.036$ eV.

The peak state density is $D=10^{12}\times0.25/0.02585=9.7\times10^{12}$ cm⁻² eV⁻¹, equivalent to 1.55 µF/cm². For 0.8 nm of SiO₂ and 2.5 nm of HfO₂, with relative permittivities 3.9 and 20, the equivalent oxide thickness is $0.8+2.5\times3.9/20=1.29$ nm and $C_{\rm ox}=2.68$ µF/cm². As $\mu$ moves from 0.15 to 1.00 eV, $q$ falls by 1.988. By (17) the bonds demand an extra gate voltage $1.988\,eN_{\rm db}/C_{\rm ox}=119$ mV. With the same stack and $5\times10^{10}$ active bonds per cm² after passivation, it is 5.9 mV.

Dropping the spin factor while keeping $E_1$ and $U$ would give $q=1/2$ instead of $1/3$ at $\mu=E_1$. At the higher density this misplaces the gate voltage by 10 mV.

## Where real interfaces differ

The higher density is of the order found at an unpassivated interface and is far too large for a good finished transistor; the lower one is closer to that case. Real interfaces also have band-tail states and oxide traps, which are left out here. The assumption of identical bonds fails most visibly, because local bonding varies. Let both levels shift together with a Gaussian spread of 0.08 eV, a rough value, at fixed $U$. Averaging (13) numerically lowers the peak density to $4.3\times10^{12}$ cm⁻² eV⁻¹, 45% of the value for identical bonds. The charged share at the midpoint rises from $2.4\times10^{-5}$ to $2.0\times10^{-3}$, because bonds in the tails have a transition level much nearer to $\mu$.

Charged neighbours add to this spread. For randomly placed bonds the nearest neighbour is on average $\tfrac12N_{\rm db}^{-1/2}=5$ nm away. With the mean relative permittivity 7.8 of silicon and SiO₂, two unit charges at this distance would interact with 37 meV. The high permittivity of the HfO₂ lowers this to about 20 meV, and the metal gate on the 3.3 nm stack lowers it further to about 10 meV. When most bonds are charged, however, closer pairs and the sum over several neighbours can shift a level by an amount comparable to $kT$. Carriers in the silicon, left out here, reduce these shifts. Independence is thus a good approximation near midgap, where most bonds are neutral. It is poorest near the transition levels, where many bonds are charged and the occupation is most sensitive to a shift. If all bonds are charged and their field lines all enter the SiO₂, the field there is 0.46 MV/cm, small beside a rough breakdown field of 10 MV/cm.

At 400 K with the levels held fixed, the peak density becomes $7.3\times10^{12}$ cm⁻² eV⁻¹ and the midpoint charged share $3.4\times10^{-4}$. The gap itself shrinks by roughly 30 meV, so levels known to better than this must be given at the temperature of use. A magnetic field $B$ replaces the spin factor 2 by $2\cosh(\mu_BB/kT)$, for a $g$-factor of 2 and Bohr magneton $\mu_B$. At 0.35 T and 300 K the relative change is $3\times10^{-7}$.

Equilibrium also takes time. Let $\sigma$ be the capture cross-section, $v$ the thermal speed, $n$ the electron density at the interface and $N_c$ the effective density of conduction states. For nondegenerate carriers, $n=N_ce^{(\mu-1.12\,{\rm eV})/kT}$. Balancing capture by $D^0$ against emission from $D^-$, $\sigma vnf_0=e_nf_-$, and using (9) gives

$$e_n=2\sigma vN_c\,e^{-(1.12\,{\rm eV}-E_1-U)/kT}. \tag{18}$$

With rough values $\sigma=10^{-15}$ cm², $v=10^7$ cm/s and $N_c=3\times10^{19}$ cm⁻³, $e_n\approx2\times10^7$ s⁻¹. The same argument for holes, with $2\times10^{19}$ valence states per cm³, gives about $4\times10^6$ s⁻¹ for $D^+$. Near its peaks, equations (13) to (16) describe a measured capacitance only if the angular frequency is well below these rates and both bands can supply carriers. In a capacitor without source and drain, minority carriers are generated slowly, so the peak nearer the minority band can be missing at ordinary measuring frequencies.

Under bias, tunnelling to the gate could also disturb the equilibrium. For flat barriers its rate is roughly $\nu\exp(-2\sum_j\kappa_jd_j)$, with $\kappa_j=\sqrt{2m_j\Phi_j}/\hbar$ and layer thicknesses $d_j$. The barriers $\Phi_j$, measured from $E(0/-)$, are 3.37 eV in SiO₂ and 1.77 eV in HfO₂. With masses $m_j$ of 0.5 and 0.2 electron masses and $\nu=10^{13}$ s⁻¹, all rough, the rate is about 60 s⁻¹, some $3\times10^{-6}$ of $e_n$. This estimate is uncertain by orders of magnitude: halving the HfO₂ mass alone raises it to about $5\times10^3$ s⁻¹, still only $3\times10^{-4}$ of $e_n$. Near the upper transition level, exchange with silicon then fixes the occupation. At midgap silicon supplies few carriers, and tunnelling could noticeably change the very small charged shares, though the bond would remain almost entirely neutral. A thinner stack, a strong field or assistance by oxide traps would raise the tunnelling rate, and the comparison would have to be made again.
